Does the dry Deal-Grove offset prove a thick starting oxide?

**The argument under review**

The argument concerns the dry oxidation of flat silicon at 1000 °C and runs as follows. The measured thickness x of a thick oxide follows the Deal-Grove law

x² + A x = B (t + τ),

where t is the time in oxygen, A and B are growth parameters, and τ is a positive time offset. At t = 0 the law gives a thickness greater than zero. The law describes growth. Therefore the wafer carried an oxide of that thickness when it entered the furnace.

Two questions have to be separated. How thick is the oxide that the law assigns to t = 0? And does the fit show that this oxide was there? The first is a matter of solving a quadratic equation. The second depends on whether the law held during the early growth, which the argument assumes without saying so.

Lengths are in nm and times in minutes below. The parameters are rough typical values for dry oxygen at 1 atm and 1000 °C on (111) silicon: A = 170 nm, B = 200 nm²/min and τ = 22 min. On (100) silicon B/A is roughly 1.7 times smaller, so A is larger, and with the same B an offset of 22 min would correspond to only about 15 nm. The numbers below therefore refer to the stated set.

**What the law assumes**

Oxygen dissolves at the outer surface of the oxide with concentration C*, diffuses through the oxide with diffusivity D, and reacts at the silicon surface, where its concentration is C_i. Resistance in the gas is neglected. In a steady state the diffusion flux equals the reaction flux F:

D (C* − C_i)/x = k_s C_i = F,

where k_s is the reaction velocity. Multiplying by x/D and collecting C_i gives

C_i = C*/(1 + k_s x/D).

If N oxygen molecules are built into each unit volume of oxide, the thickness grows at the rate F/N:

dx/dt = (k_s C*/N)/(1 + k_s x/D).

Multiplying numerator and denominator by 2D/k_s puts this into the usual form:

dx/dt = R(x) = B/(A + 2x), with A = 2D/k_s and B = 2DC*/N.

For x much smaller than A/2 the surface reaction limits growth, and the rate is close to

k = B/A = 200/170 = 1.176 nm/min.

For x much larger than A/2 diffusion limits growth, and R is close to B/(2x).

Now let an oxide of thickness x_i be present at t = 0, and let this rate hold from then on. Separating the variables gives (A + 2x) dx = B dt. Integration from x_i to x yields

x² + A x − x_i² − A x_i = B t.

This is the Deal-Grove law with

τ = (x_i² + A x_i)/B.

The step from a real starting thickness to τ is therefore sound, provided that R(x) is the growth rate throughout. The argument needs the reverse step, from τ to a real starting thickness.

**The thickness assigned to zero time**

Let x_app be the thickness that the fitted law gives at t = 0. It satisfies

x_app² + A x_app − B τ = 0.

The product of the two roots is −Bτ, which is negative, so one root is positive. It is

x_app = [−A + √(A² + 4Bτ)]/2.

Here A² = 28,900 nm² and 4Bτ = 17,600 nm². The square root of their sum, 46,500 nm², is 215.64 nm. Hence

x_app = (215.64 − 170)/2 = 22.82 nm,

or about 23 nm (228 angstrom). The arithmetic of the argument is correct. What the number means is still open: 22 min is the time that the Deal-Grove rate would need to grow this thickness from bare silicon. If the early oxide grew faster than that rate, the same offset appears as time saved.

**Where the inference fails**

Dry oxidation of silicon is known to be faster in thin oxide than the Deal-Grove rate. I take this as an experimental input and describe it by an added rate

E(x) = C exp(−x/L).

C is the strength of the extra growth and L is its range. The form is empirical and does not identify a mechanism. The growth rate is now R + E, and growth starts from a real oxide of thickness x₀. The time needed to reach x is

t(x) = ∫ dx′/[R(x′) + E(x′)], from x₀ to x.

For comparison, define the time that the Deal-Grove rate alone would need from zero thickness:

T(x) = ∫ dx′/R(x′), from 0 to x, = (x² + A x)/B.

An observer who assumes the Deal-Grove law reads the offset T(x) − t(x). Splitting the integral for T at x₀ gives

T(x) − t(x) = T(x₀) + ∫ [1/R − 1/(R + E)] dx′, from x₀ to x.

The bracket has the common denominator R(R + E) and the numerator (R + E) − R = E. For thick oxide the offset therefore tends to

τ = (x₀² + A x₀)/B + ∫ E/[R(R + E)] dx, from x₀ to infinity.

The first term comes from real oxide. The second is time saved by fast growth, and it is positive even when x₀ = 0.

For the late curve to be a shifted Deal-Grove curve, the integral must converge. Since R + E is larger than R, the integrand is smaller than

E/R² = C exp(−x/L) (A + 2x)²/B².

The exponential outweighs the quadratic factor, so the integral is finite. An extra rate with a slow power-law tail could fail this condition, because 1/R² grows as x². The offset would then keep drifting with thickness and would not settle to one τ.

One value of τ thus fixes a sum of two terms. It does not fix x₀.

**How much fast growth is needed**

Take a native oxide of x₀ = 1 nm and a range L = 10 nm. With the Deal-Grove rate alone, the native oxide gives

τ = (1 + 170)/200 = 0.855 min.

The remaining 21.145 min must be saved by fast growth. Solving the offset equation for the strength gives C = 6.88 nm/min, or C/k = 5.85. This C is matched to τ. It shows what would suffice and is not a measurement of the early rate.

A thin-oxide estimate shows how range and strength enter. If all relevant thicknesses are much smaller than A, then R ≈ k and x_app ≈ kτ. Multiplying the offset equation by k gives

x_app ≈ x₀ + ∫ E/(k + E) dx, from x₀ to infinity.

Because dE/dx = −E/L, we may replace dx by −L dE/E. The factor E cancels, and reversing the limits removes the minus sign:

x_app ≈ x₀ + L ∫ dE/(k + E), from 0 to C exp(−x₀/L).

The integral is a logarithm, so the estimate is

x_log = x₀ + L ln[1 + (C/k) exp(−x₀/L)].

For the example, (C/k) exp(−0.1) = 5.29 and ln(6.29) = 1.839, so x_log = 19.39 nm. This is 15 percent below x_app. The omitted terms matter because A is large but not very large compared with 23 nm.

The first correction can be found at fixed k. Multiply the offset equation by B and use B/R = A + 2x:

x_app² + A x_app = x₀² + A x₀ + ∫ (A + 2x) E/(R + E) dx.

Let f = E/(k + E). To first order in 1/A, R ≈ k(1 − 2x/A). The smaller denominator changes the fraction to

E/(R + E) ≈ f + (2x/A) kE/(k + E)² = f + (2x/A) f(1 − f),

since k/(k + E) = 1 − f. Multiplication by A + 2x, keeping the terms of order A and of order one, gives

(A + 2x) E/(R + E) ≈ A f + 2x f + 2x f(1 − f) = A f + 2x f(2 − f).

The integral of f is x_log − x₀. Write x_app = x_log + δ, where δ is of order 1/A. The terms A x_log cancel on the two sides, and to this order

δ = [x₀² − x_log² + 2 ∫ x f(2 − f) dx]/A, from x₀ to infinity.

Two effects compete. The Deal-Grove rate falls as the oxide thickens, so fast growth saves more time; this gives the positive integral. The term −x_log² enters because the conversion from offset to thickness also contains a square. In the example the first two terms give (1 − 376)/170 = −2.21 nm, and the integral term gives +5.83 nm. Their sum, taken before rounding, raises the estimate by 3.63 nm to 23.02 nm, which is 0.9 percent above x_app.

**Does the native oxide matter?**

The estimate has two useful limits. If C exp(−x₀/L) is much smaller than k, then ln(1 + s) ≈ s, and

x_log ≈ x₀ + L (C/k) exp(−x₀/L).

As C goes to zero, the apparent thickness returns to the real one. In the opposite limit, C exp(−x₀/L) much larger than k, the one in the logarithm can be dropped:

x_log ≈ x₀ + L [ln(C/k) − x₀/L] = L ln(C/k).

The real starting thickness cancels. Strong fast growth would have supplied that thickness almost at once, so having it beforehand gains little time.

The example lies towards this second limit. If the native oxide is removed and C and L are held fixed, the offset falls from 22.000 to 21.870 min. The difference, 0.130 min, is the time needed to grow the first nanometre. It can be checked against the initial rate, k + C = 1.176 + 6.88 = 8.06 nm/min, which would grow 1 nm in 0.124 min; the rate falls slightly on the way, so the true time is a little longer. The apparent thickness of the bare wafer is 22.70 nm.

The 0.855 min assigned to native oxide in the offset equation must therefore be read with care. It is the offset that this oxide would cause without fast growth. It is not the amount by which τ drops when the oxide is removed and fast growth remains.

**Two histories with the same late curve**

Consider two wafers. The first starts with a real 22.82 nm oxide and follows the Deal-Grove rate. The second starts with 1 nm and has the matched fast growth. Their thicknesses are:

- at 0 min, 22.82 and 1.00 nm;
- at 1 min, 23.74 and 6.75 nm;
- at 10 min, 31.73 and 26.69 nm;
- at 30 min, 47.76 and 46.82 nm;
- at 60 min, 68.70 and 68.58 nm;
- at 240 min, 159.18 nm for both.

The way the gap closes follows from the offset integral. At thickness x, the second wafer has still to save the time

r(x) = ∫ E/[R(R + E)] dx′, from x to infinity.

When E is small compared with R, and R changes little over the distance L, this is approximately L E(x)/R(x)². A small time difference r corresponds to a thickness difference R r, so

gap ≈ L E(x)/R(x).

At 60 min, with x = 68.58 nm, E is about 0.0072 nm/min and R is 200/307.2 = 0.651 nm/min. The estimated gap is 0.11 nm, against 0.13 nm from the full histories before rounding. Both starts lead to the same τ, and the thickness data that could tell them apart become indistinguishable.

A direct thickness measurement before oxidation would separate the two cases. So would short oxidations: after 1 min the difference is 17 nm. Data taken after an hour would have to resolve about 0.1 nm and would also need A and B to matching accuracy.

The literal reading has a further consequence. If every wafer began with 23 nm, no thinner oxide could be grown by this process. Yet dry thermal oxides of about 10 nm are made on silicon. In the fast-growth history, 10 nm is reached between 1 and 5 min.

**A fit does not remove the ambiguity**

The argument might be defended by saying that A, B and τ are all obtained from a good fit. To examine this, take the noise-free growth curve of an initially bare surface with the same C and L. Solving the Deal-Grove law for time gives

t = x²/B + (A/B) x − τ.

This is linear in the three coefficients 1/B, A/B and −τ, so they can be found by least squares. Samples taken every 0.25 min, with thicknesses from 100 to 300 nm, return A = 170.0 nm, B = 200.0 nm²/min and τ = 21.86 min. The apparent starting thickness is 22.69 nm, although the surface was bare. Here the fit is good and its parameters describe thick growth correctly, but the conclusion about the starting oxide is false.

If the thickness window is moved to 30–150 nm, the same curve gives A = 138.4 nm, B = 183.9 nm²/min and τ = 16.73 min. The apparent thickness becomes 19.48 nm. These values depend on the sampling: ten samples equally spaced in time across the same window give A ≈ 126 nm, τ ≈ 14.5 min and x_app ≈ 17.9 nm, whereas the 100–300 nm fit hardly changes when it is sampled sparsely. In this window the time still to be saved, r(x), is not negligible. The actual relation is

t = x²/B + (A/B) x − τ + r(x),

and the fit can absorb only part of r(x) into its three coefficients. The fitted curve misses the thickness by up to 1.8 nm in this window with dense sampling (0.8 nm with ten samples), which is a further sign that the law does not hold there. Without r(x) the noise-free data would return the original parameters. In measured data, a change of x_app with the fitting window that is larger than the scatter can explain is thus a warning that the law, with constant parameters, does not hold over the whole window. Fast early growth is one possible cause.

**How far the explanation reaches**

The matching does not determine the fast growth uniquely. With the native oxide and τ held fixed, a range of 7 nm needs C/k = 17.60, while a range of 15 nm needs C/k = 2.16. A shorter range must be paid for by a much larger strength, as the logarithm suggests.

A moderate case is instructive. With C = 3k and L = 7 nm, the offset is 10.23 min and the apparent thickness is 11.29 nm. This accounts for about half of the 23 nm. If independent early data supported these values, the remaining 11.5 nm would need another explanation, such as a different form of the extra rate, an error in the fitted parameters, or a thicker real oxide. Real oxide would not simply add to the 11.29 nm, because a thicker start also skips part of the fast growth: with the same C and L, a real start of about 21.5 nm would be needed to give τ = 22 min. It would be as wrong to infer C from τ alone as to infer x₀ from τ alone.

The extrapolation is also sensitive to A. Keep B fixed and require the curve to pass through one thick-oxide point, 100 nm at 113.0 min. A change ΔA then changes the offset by

Δτ = x ΔA/B = 100 × 17/200 = 8.5 min

for a 10 percent increase in A. The offset becomes 30.50 min and x_app becomes 28.33 nm. A 10 percent decrease gives 13.50 min and 15.98 nm. In a full fit B would change too, so these values show the sensitivity and are not error bars.

**Comparison with a real furnace process**

The chosen A, B and τ lie in the usual range for dry oxidation near 1000 °C, and a native oxide of about 1 nm is a reasonable rough size. As a rough outside estimate, which the program does not test, take the early extra growth to have a range of several nanometres and a strength of a few times k. Against that estimate the matched value C/k = 5.85 with L = 10 nm is on the strong side, and 17.60 with L = 7 nm is much too strong. Real furnaces also depart from the assumed constant, known temperature. With rough activation energies of 2.0 eV for B/A and 1.2 eV for B, a temperature 10 K higher multiplies these parameters by 1.153 and 1.089. If τ is held at 22 min, x_app moves from 22.82 to 25.72 nm. Holding τ fixed hides much of the sensitivity, however. If the curve must instead pass through the same data point as before, 100 nm at 113.0 min, the hotter parameters A = 160.6 nm and B = 217.8 nm²/min give τ = 6.66 min and x_app = 8.57 nm. On this basis an error of 10 K in the assumed temperature matters more than a 10 percent change in A.

Two other neglected effects can be sized. The steady-flux assumption requires oxygen to cross the oxide quickly. With an oxygen solubility of 5.0 × 10⁻⁵ nm⁻³ and N = 22.1 nm⁻³, the definition of B gives

D = BN/(2C*) ≈ 4.4 × 10⁷ nm²/min.

The crossing time x_app²/D is about 1.2 × 10⁻⁵ min. In this diffusion picture, the time to establish the oxygen profile is far too short to account for 22 min.

Growth stress may alter the surface reaction. Suppose that a compressive stress σ = 0.3 GPa adds the work σV to the reaction barrier, with an activation volume V = 0.010 nm³. The reaction rate is then multiplied by

exp(−σV/k_B T) = 0.843,

where k_B is the Boltzmann constant. This is a reduction of 16 percent. In this simple model, stress of that size slows the reaction, whereas the matched history, which starts at 1 nm, needs an initial extra rate of C exp(−0.1) = 5.29 k. Viscous relaxation of the oxide would reduce the stress effect further.

**Assessment of the claim**

The argument should be changed at its last step. The fit supports this statement: within the Deal-Grove description, the thick oxide is ahead of a bare-start curve by 22 min, which is equivalent to a 23 nm start. To turn the equivalent start into a real one, the author must show that the Deal-Grove rate already applied at the beginning, or must measure the starting oxide. A wafer deliberately oxidized beforehand may well carry 23 nm. It would give τ = 22 min if the Deal-Grove rate held from that thickness on. If the matched fast growth were still active, the same wafer would give about 29 min. The objection is to treating τ as proof. The numerical output gives the values for most of the cases discussed here.

Computed results

```
temperature: 1273.15 K
input A: 170 nm; B: 200 nm^2/min; tau: 22 min
Deal-Grove thin-oxide rate k = B/A: 1.176 nm/min
B tau: 4400 nm^2
apparent thickness: 22.82 nm = 228 angstrom
assumed native oxide: 1.0 nm; range L: 10 nm
offset from native oxide alone: 0.855 min
time saved by fast growth: 21.145 min
matched C: 6.88 nm/min; C/k: 5.85
offset with native oxide and fast growth: 22.000 min
offset with bare surface and fast growth: 21.870 min
apparent thickness, bare surface: 22.70 nm
logarithmic estimate of apparent thickness: 19.39 nm
its shortfall: 15.0 percent
estimate with first 1/A correction: 23.02 nm
L = 7 nm needs C = 20.71 nm/min, C/k = 17.60
L = 15 nm needs C = 2.54 nm/min, C/k = 2.16
C = 3k, L = 7 nm: offset 10.23 min, apparent 11.29 nm
thickness: real thick start | native oxide with fast growth
  t = 0 min: 22.82 nm | 1.00 nm
  t = 1 min: 23.74 nm | 6.75 nm
  t = 5 min: 27.36 nm | 18.46 nm
  t = 10 min: 31.73 nm | 26.69 nm
  t = 30 min: 47.76 nm | 46.82 nm
  t = 60 min: 68.70 nm | 68.58 nm
  t = 240 min: 159.18 nm | 159.18 nm
blind fit, bare surface, window 100-300 nm:
  A 170.0 nm; B 200.0 nm^2/min
  tau 21.86 min; apparent 22.69 nm
blind fit, bare surface, window 30-150 nm:
  A 138.4 nm; B 183.9 nm^2/min
  tau 16.73 min; apparent 19.48 nm
assumed O2 solubility: 5.0e-05 nm^-3
oxide formula units: 22.1 nm^-3
implied O2 diffusivity: 4.41e+07 nm^2/min
diffusion transient at apparent thickness: 1.2e-05 min
assumed activation energies, B/A: 2.0 eV; B: 1.2 eV
10 K hotter: B/A times 1.153, B times 1.089
10 K hotter, same tau: apparent 25.72 nm
assumed stress: 0.3 GPa; activation volume: 0.010 nm^3
stress factor on reaction rate: 0.843
fixed datum: 100 nm at 113.0 min
  A times 0.9: tau 13.50 min, apparent 15.98 nm
  A times 1.1: tau 30.50 min, apparent 28.33 nm
```
